# The multicollinear spin-flip kernel as an integral over scaled spin polarization: verification in Python

```python
"""
Multicollinear spin-flip kernel.

Result under test: for a collinear xc functional E[n, s] (n = density,
s = spin density rho_alpha - rho_beta), the direction-averaged functional
    E_MC[n, m] = average over unit vectors e of E_eff[n, m.e],
    E_eff = E + integral of s * dE/ds,
has, at a collinear reference, the transverse kernel
    K_T = integral_0^1 dt  (second derivative of E in s) at [n, t*s].
For LDA this equals f_s/s; the spin-flip response kernel is 2*K_T.

Fields are arrays (4, points): value and three gradient components.
Hartree atomic units are used unless a printed label says eV.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft

EV = physical_constants["Hartree energy in eV"][0]
LDA = "lda,vwn"
OLYP = "GGA_X_OPTX,GGA_C_LYP"
numint = dft.numint.NumInt()


def xc_derivatives(xc, n, s, order):
    """Energy density, first and second derivatives in (s, grad s)."""
    nvar = 1 if xc == LDA else 4
    rho = np.ascontiguousarray(np.array([(n + s) / 2, (n - s) / 2])[:, :nvar])
    points = n.shape[1]
    if nvar == 1:
        rho = np.ascontiguousarray(rho[:, 0])
    out = numint.eval_xc_eff(xc, rho, deriv=order,
                             xctype="LDA" if nvar == 1 else "GGA")
    energy = np.asarray(out[0]).reshape(-1) * n[0]
    v = np.asarray(out[1]).reshape(2, nvar, points)
    first = (v[0] - v[1]) / 2
    second = None
    if order == 2:
        f = np.asarray(out[2]).reshape(2, nvar, 2, nvar, points)
        second = (f[0, :, 0] - f[0, :, 1] - f[1, :, 0] + f[1, :, 1]) / 4
    return energy, first, second


def scaling_rule(count, mapped):
    """Gauss-Legendre rule on 0<t<1, optionally with t = 1-(1-u)^3."""
    x, w = np.polynomial.legendre.leggauss(count)
    u, w = (x + 1) / 2, w / 2
    if mapped:
        return 1 - (1 - u)**3, 3 * w * (1 - u)**2
    return u, w


def transverse_kernel(xc, n, s, count, mapped=True):
    total = 0
    for t, w in zip(*scaling_rule(count, mapped)):
        total = total + w * xc_derivatives(xc, n, t * s, 2)[2]
    return total


# ---------- LDA: integral against quotient, and the limit s -> 0 ----------
densities = np.array([0.013, 0.1, 0.37, 1.1])


def uniform(zeta):
    n = np.zeros((4, densities.size))
    n[0] = densities
    return n, zeta * n


n, s = uniform(0.5)
integral = transverse_kernel(LDA, n, s, 30)[0, 0]
quotient = xc_derivatives(LDA, n, s, 1)[1][0] / s[0]
assert np.allclose(integral, quotient, rtol=1e-8)
print("LDA, n = %.2f bohr^-3, polarization 0.5:" % densities[1])
print("  K_T by integral  %.8f hartree bohr^3" % integral[1])
print("  K_T by quotient  %.8f hartree bohr^3" % quotient[1])

n, s = uniform(1e-12)
limit = xc_derivatives(LDA, n, 0 * s, 2)[2][0, 0]
integral = transverse_kernel(LDA, n, s, 30)[0, 0]
quotient = xc_derivatives(LDA, n, s, 1)[1][0] / s[0]
error_integral = np.max(np.abs(integral / limit - 1))
error_quotient = np.max(np.abs(quotient / limit - 1))
assert error_integral < 1e-8 and error_quotient > 1e-6
print("LDA, polarization 1e-12, largest relative error, 4 densities:")
print("  integral %.1e   quotient %.1e" % (error_integral, error_quotient))
print("  K_T at s = 0, n = %.2f: %.8f hartree bohr^3"
      % (densities[1], limit[1]))


# ---------- radial model with a node of s at r = 2 bohr ----------
def density_model(r):
    return 0.3 * np.exp(-r)


def spin_model(r):
    return 0.6 * density_model(r) * (1 - r**2 / 4) / (1 + r**2 / 4)


def tilt_model(r):
    return 0.3 * density_model(r) * r * np.exp(-r / 2)


def radial_field(function, r):
    field = np.zeros((4, r.size))
    field[0] = function(r)
    field[1] = np.imag(function(r + 1e-30j)) / 1e-30
    return field


x, w = np.polynomial.legendre.leggauss(60)
radius = 4 * (x + 1)
volume = 4 * np.pi * radius**2 * 4 * w
n, s, tilt = [radial_field(f, radius)
              for f in (density_model, spin_model, tilt_model)]

cos_theta, w_theta = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * (np.arange(8) + 0.5) / 8
e_z = np.repeat(cos_theta, phi.size)
e_x = (np.sqrt(1 - cos_theta**2)[:, None] * np.cos(phi)).ravel()
w_dir = np.repeat(w_theta / 2, phi.size) / phi.size


def direction_averaged_energy(xc, m_x, m_z):
    """E_MC from its definition, by explicit sum over directions."""
    projected = (e_z[None, :, None] * m_z[:, None, :]
                 + e_x[None, :, None] * m_x[:, None, :]).reshape(4, -1)
    n_all = np.tile(n, (1, e_z.size))
    energy, first, _ = xc_derivatives(xc, n_all, projected, 1)
    effective = energy + np.sum(projected[:first.shape[0]] * first, axis=0)
    return w_dir @ (effective.reshape(e_z.size, -1) @ volume)


def second_difference(function, h=0.05):
    values = [function(k * h) for k in (-2, -1, 0, 1, 2)]
    return np.dot([-1, 16, -30, 16, -1], values) / (12 * h**2)


def quadratic_form(kernel):
    nvar = kernel.shape[0]
    return np.einsum("mp,mnp,np,p->", tilt[:nvar], kernel, tilt[:nvar], volume)


print("Radial model, second variation of the energy (hartree):")
for name, xc in (("LDA", LDA), ("OLYP", OLYP)):
    collinear = volume @ xc_derivatives(xc, n, s, 1)[0]
    averaged = direction_averaged_energy(xc, 0 * s, s)
    assert abs(averaged / collinear - 1) < 1e-8
    across = second_difference(
        lambda h: direction_averaged_energy(xc, h * tilt, s))
    along = second_difference(
        lambda h: direction_averaged_energy(xc, 0 * s, s + h * tilt))
    across_formula = quadratic_form(transverse_kernel(xc, n, s, 40))
    along_formula = quadratic_form(xc_derivatives(xc, n, s, 2)[2])
    assert abs(across / across_formula - 1) < 1e-5
    assert abs(along / along_formula - 1) < 1e-5
    print("  %s transverse: differences %.8f, formula %.8f"
          % (name, across, across_formula))
    print("  %s longitudinal: differences %.8f, formula %.8f"
          % (name, along, along_formula))


def xc_field(xc, r):
    """B = functional derivative dE/ds of the radial model."""
    def first_at(q):
        return xc_derivatives(xc, radial_field(density_model, q),
                              radial_field(spin_model, q), 1)[1]
    value = first_at(r)[0]
    if xc == LDA:
        return value
    h = 1e-3
    flux_change = ((r + h)**2 * first_at(r + h)[1]
                   - (r - h)**2 * first_at(r - h)[1]) / (2 * h)
    return value - flux_change / r**2


offsets = np.array([1e-3, 1e-4, 1e-5])
near_node = 2.0 + offsets
ratio = {xc: xc_field(xc, near_node) / spin_model(near_node)
         for xc in (LDA, OLYP)}
assert abs(ratio[LDA][2] / ratio[LDA][1] - 1) < 1e-2
assert 8 < ratio[OLYP][2] / ratio[OLYP][1] < 12
node = np.array([2.0])
node_kernel = transverse_kernel(OLYP, radial_field(density_model, node),
                                radial_field(spin_model, node), 40)
assert np.all(np.isfinite(node_kernel))
print("B/s near the node of s at 2 bohr (hartree bohr^3):")
for k, offset in enumerate(offsets):
    print("  offset %.0e bohr: LDA %.5f, OLYP %.4e"
          % (offset, ratio[LDA][k], ratio[OLYP][k]))
print("  OLYP B at the node: %.6f hartree" % xc_field(OLYP, node)[0])
print("  OLYP integrated s-s coefficient at node: %.5f hartree bohr^3"
      % node_kernel[0, 0, 0])
print("  OLYP integrated radial grad-grad coefficient: %.5f hartree bohr^5"
      % node_kernel[1, 1, 0])


# ---------- carbon atom, quintet 2s 2p^3 reference ----------
def pair_fields(left, right):
    """Products of orbitals and their gradients, (4, points, pairs)."""
    points = left.shape[1]
    out = np.empty((4, points, left.shape[2] * right.shape[2]))
    out[0] = (left[0][:, :, None] * right[0][:, None, :]).reshape(points, -1)
    for c in (1, 2, 3):
        out[c] = (left[c][:, :, None] * right[0][:, None, :]
                  + left[0][:, :, None] * right[c][:, None, :]
                  ).reshape(points, -1)
    return out


class SpinFlipResponse:
    def __init__(self, xc):
        self.xc = xc
        mol = gto.M(atom="C 0 0 0", basis="cc-pvtz", spin=4, verbose=0)
        mf = dft.UKS(mol)
        mf.xc = xc
        mf.grids.atom_grid = {"C": (50, 194)}
        mf.grids.prune = None
        mf.small_rho_cutoff = 0
        mf.conv_tol = 1e-11
        mf.max_cycle = 100
        self.energy = mf.kernel()
        assert mf.converged
        self.spin_square = mf.spin_square()[0]
        orb_a, orb_b = np.asarray(mf.mo_coeff)
        self.eps_a, self.eps_b = np.asarray(mf.mo_energy)
        n_a, n_b = mol.nelec
        ao = np.asarray(numint.eval_ao(mol, mf.grids.coords, deriv=1))
        phi_a, phi_b = ao @ orb_a, ao @ orb_b

        def spin_density(phi):
            field = 2 * np.einsum("pi,cpi->cp", phi[0], phi)
            field[0] /= 2
            return field
        rho_a = spin_density(phi_a[:, :, :n_a])
        rho_b = spin_density(phi_b[:, :, :n_b])
        keep = (mf.grids.weights != 0) & (rho_a[0] + rho_b[0] > 1e-11)
        self.weights = mf.grids.weights[keep]
        self.n = (rho_a + rho_b)[:, keep]
        self.s = (rho_a - rho_b)[:, keep]
        phi_a, phi_b = phi_a[:, keep], phi_b[:, keep]
        self.pairs = np.concatenate(
            [pair_fields(phi_a[:, :, :n_a], phi_b[:, :, n_b:]),
             pair_fields(phi_b[:, :, :n_b], phi_a[:, :, n_a:])], axis=2)
        down = self.eps_b[None, n_b:] - self.eps_a[:n_a, None]
        up = self.eps_a[None, n_a:] - self.eps_b[:n_b, None]
        self.gaps = np.concatenate([down.ravel(), up.ravel()])
        self.n_down = down.size
        self.metric = np.concatenate([np.ones(down.size), -np.ones(up.size)])
        overlap = mol.intor("int1e_ovlp")
        self.lowering = np.concatenate(
            [(orb_a[:, :n_a].T @ overlap @ orb_b[:, n_b:]).ravel(),
             -(orb_b[:, :n_b].T @ overlap @ orb_a[:, n_a:]).ravel()])
        self.norm = np.sum(self.metric * self.lowering**2)
        assert abs(self.norm - (n_a - n_b)) < 1e-8

    def matrix(self, kernel):
        out = np.diag(self.gaps)
        for c in range(kernel.shape[0]):
            acted = sum((self.weights * kernel[c, d])[:, None] * self.pairs[d]
                        for d in range(kernel.shape[0]))
            out = out + 2 * self.pairs[c].T @ acted
        return out

    def lowering_energy(self, matrix):
        return self.lowering @ matrix @ self.lowering / self.norm

    def roots(self, matrix):
        """Excitation energies of the alpha-to-beta (positive norm) modes."""
        values, vectors = np.linalg.eig(self.metric[:, None] * matrix)
        assert np.max(np.abs(values.imag)) < 1e-6
        positive = self.metric @ np.abs(vectors)**2 > 0
        return np.sort(values.real[positive])


print("Carbon atom, quintet reference, cc-pVTZ:")
for name, xc in (("LDA", LDA), ("OLYP", OLYP)):
    atom = SpinFlipResponse(xc)
    full = atom.matrix(transverse_kernel(xc, atom.n, atom.s, 60))
    roots = atom.roots(full)
    zero_root = roots[np.argmin(np.abs(roots))]
    bare = np.sum(atom.gaps * atom.lowering**2) / atom.norm
    assert abs(zero_root) * EV < 0.01
    assert abs(atom.lowering_energy(full)) * EV < 0.01
    assert abs(bare) * EV > 0.5
    assert roots[0] < 0 and (roots[2] - roots[0]) * EV < 1e-3
    assert (roots[3] - roots[2]) * EV > 1e-2
    block = full[:atom.n_down, :atom.n_down]
    tda, vectors = np.linalg.eigh(block)
    tda_zero = tda[np.argmax(np.abs(atom.lowering[:atom.n_down] @ vectors))]
    print(" %s: total energy %.6f hartree, <S^2> = %.5f"
          % (name, atom.energy, atom.spin_square))
    print("  orbital energies: 2p alpha %.4f, 2s beta %.4f eV"
          % (atom.eps_a[2] * EV, atom.eps_b[1] * EV))
    print("  triplet P minus quintet: %.4f eV = %.6f hartree"
          % (roots[0] * EV, roots[0]))
    print("  spread of its three roots: %.1e eV"
          % ((roots[2] - roots[0]) * EV))
    print("  root nearest zero: %.2e eV" % (zero_root * EV))
    print("  lowering-vector expectation without kernel: %.4f eV" % (bare * EV))
    print("  Tamm-Dancoff: triplet P %.4f eV, lowering mode %.5f eV"
          % (tda[0] * EV, tda_zero * EV))
    if xc == LDA:
        local = xc_derivatives(xc, atom.n, atom.s, 1)[1][0] / atom.s[0]
        by_quotient = atom.roots(atom.matrix(local[None, None]))
        assert abs(by_quotient[0] - roots[0]) * EV < 5e-3
        print("  triplet P with LDA quotient kernel: %.4f eV"
              % (by_quotient[0] * EV))
    else:
        print("  lowering-vector expectation (eV) against number of t points:")
        for count in (5, 10, 20, 40):
            plain, mapped = [
                atom.lowering_energy(atom.matrix(transverse_kernel(
                    xc, atom.n, atom.s, count, choice))) * EV
                for choice in (False, True)]
            print("   %2d points: plain %.5f, substituted %.6f"
                  % (count, plain, mapped))
        assert abs(mapped) < abs(plain)

print("all good")
```

It prints:

```
LDA, n = 0.10 bohr^-3, polarization 0.5:
  K_T by integral  -1.21539429 hartree bohr^3
  K_T by quotient  -1.21539429 hartree bohr^3
LDA, polarization 1e-12, largest relative error, 4 densities:
  integral 2.0e-15   quotient 5.7e-04
  K_T at s = 0, n = 0.10: -1.16806815 hartree bohr^3
Radial model, second variation of the energy (hartree):
  LDA transverse: differences -0.01856818, formula -0.01856818
  LDA longitudinal: differences -0.01888366, formula -0.01888366
  OLYP transverse: differences -0.01915281, formula -0.01915281
  OLYP longitudinal: differences -0.01916379, formula -0.01916379
B/s near the node of s at 2 bohr (hartree bohr^3):
  offset 1e-03 bohr: LDA -2.00605, OLYP 1.6032e+02
  offset 1e-04 bohr: LDA -2.00498, OLYP 1.6232e+03
  offset 1e-05 bohr: LDA -2.00488, OLYP 1.6253e+04
  OLYP B at the node: -0.001980 hartree
  OLYP integrated s-s coefficient at node: -2.62019 hartree bohr^3
  OLYP integrated radial grad-grad coefficient: -0.47918 hartree bohr^5
Carbon atom, quintet reference, cc-pVTZ:
 LDA: total energy -37.317497 hartree, <S^2> = 6.00002
  orbital energies: 2p alpha -6.8315, 2s beta -7.9494 eV
  triplet P minus quintet: -3.2048 eV = -0.117775 hartree
  spread of its three roots: 2.3e-13 eV
  root nearest zero: 2.28e-08 eV
  lowering-vector expectation without kernel: 7.0493 eV
  Tamm-Dancoff: triplet P -3.2044 eV, lowering mode 0.00142 eV
  triplet P with LDA quotient kernel: -3.2048 eV
 OLYP: total energy -37.671441 hartree, <S^2> = 6.00000
  orbital energies: 2p alpha -6.4615, 2s beta -8.4283 eV
  triplet P minus quintet: -4.7020 eV = -0.172795 hartree
  spread of its three roots: 2.5e-13 eV
  root nearest zero: 3.72e-03 eV
  lowering-vector expectation without kernel: 6.4135 eV
  Tamm-Dancoff: triplet P -4.7020 eV, lowering mode 0.00381 eV
  lowering-vector expectation (eV) against number of t points:
    5 points: plain 2.18354, substituted -0.015684
   10 points: plain 1.35498, substituted -0.001690
   20 points: plain 0.60995, substituted -23.042351
   40 points: plain 0.26833, substituted 0.003963
all good
```
